**Half-order interface reaction in oxide growth: numerical tests and example**

The program tests the growth rate $dx/dt=(k\sqrt{C_0}/N)\,s$, with $s=\sqrt{1+u^2/4}-u/2$, $u=x/L$ and $L=D\sqrt{C_0}/k$. Here $x$ is the oxide thickness, $D$ the oxidant diffusivity, $C_0$ the oxidant concentration at the outer surface, $k$ the half-order rate constant and $N$ the number of oxidant molecules per volume of oxide. It asserts that the rate and its local pressure order agree with numerical roots of the flux balance, and that the time law agrees with quadrature. Further assertions cover the thin, thick and long-time limits, the surface kinetics behind the half order, gas-side resistance and the largest rate ratio to a first-order reaction. A moving-boundary diffusion calculation asserts that the quasi-steady error is small and proportional to $C_0/N$. The output shows that, at 20 nm, the local order rises from 0.56 at 760 Torr to 0.89 at 7.6 Torr, because $L$ shrinks as the pressure falls. It also shows that a rough allowance for extra initial growth can move the apparent order at 2 nm to 0.20 or 0.81, depending on how that growth varies with pressure.

## Verification by program

```python
"""
Oxide growth with a half-order interface reaction.
Result under test: the steady balance D*(C0-Ci)/x = k*sqrt(Ci) gives
    dx/dt = (k*sqrt(C0)/N) * s,   s = sqrt(Ci/C0) = sqrt(1+u^2/4) - u/2,
    u = x/L,   L = D*sqrt(C0)/k,
so the rate goes as sqrt(C0) for x << L and as C0/x for x >> L.
Symbols: x film thickness, D oxidant diffusivity, C0 and Ci oxidant
concentrations at the outer surface and at the reacting interface,
k half-order rate constant, N oxidant molecules per volume of oxide.
Internal units: cm, s, cm^-3.  Time is also scaled: tau = k*sqrt(C0)*t/(N*L).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import wrightomega

NM = 1e-7                      # cm
HOUR = 3600.0                  # s
NM_PER_H = HOUR / NM           # converts cm/s to nm/h

# Round model parameters, rough regime of dry silicon oxidation
T = 1273.0                     # K
D = 7e-9                       # cm^2/s
k = 2e5                        # cm^-1/2 s^-1
N = 2.2e22                     # cm^-3
C_FULL = 5e16                  # cm^-3 at 760 Torr
P_FULL = 760.0                 # Torr


def crossover(C0):
    return D * np.sqrt(C0) / k


def rate_formula(x, C0):
    """Derived growth rate in cm/s, written without cancellation."""
    r = k * x / D
    return 2 * k * C0 / (r + np.sqrt(r * r + 4 * C0)) / N


def interface_fraction(x, C0, Cm=0.0):
    """Ci/C0 from a numerical root of the flux balance."""
    def balance(q):
        reaction = k * (np.sqrt(q * C0 + Cm) - np.sqrt(Cm))
        return (1 - q) - x * reaction / (D * C0)
    return brentq(balance, 0.0, 1.0, xtol=1e-15, rtol=1e-14)


def rate_root(x, C0, Cm=0.0):
    """Growth rate in cm/s from the numerical root."""
    q = interface_fraction(x, C0, Cm)
    return k * (np.sqrt(q * C0 + Cm) - np.sqrt(Cm)) / N


def scaled_time(u):
    return u * u / 4 + u * np.sqrt(u * u + 4) / 4 + np.arcsinh(u / 2)


def scaled_thickness(tau):
    y = wrightomega(2 * tau + 1)
    return np.sqrt(y) - 1 / np.sqrt(y)


def thickness(t, C0, x_start=0.0):
    L = crossover(C0)
    tau = k * np.sqrt(C0) * t / (N * L) + scaled_time(x_start / L)
    return L * scaled_thickness(tau)


def local_order(x, C0, rate=rate_root):
    """d ln(rate) / d ln(C0) at fixed thickness by central difference."""
    d = 1e-3
    up, down = rate(x, C0 * np.exp(d)), rate(x, C0 * np.exp(-d))
    return np.log(up / down) / (2 * d)


# --- Surface kinetics: relax the adsorbed atoms to their steady state
k_dis, k_rec, k_atom = 3.0, 2.0, 0.5
k_half = 0.5 * k_atom * np.sqrt(k_dis / k_rec)
C_mix = k_atom**2 / (16 * k_dis * k_rec)
for C in (1e-2 * C_mix, C_mix, 1e4 * C_mix):
    run = solve_ivp(
        lambda t, a: 2 * k_dis * C - 2 * k_rec * a**2 - k_atom * a,
        (0, 100), [0.0], method="Radau", rtol=1e-9, atol=1e-13)
    molecular_rate = 0.5 * k_atom * run.y[0, -1]
    law = k_half * (np.sqrt(C + C_mix) - np.sqrt(C_mix))
    assert abs(molecular_rate / law - 1) < 1e-5
    if C > 1e3 * C_mix:
        assert abs(molecular_rate / (k_half * np.sqrt(C)) - 1) < 0.011
    if C < 0.1 * C_mix:
        first = 0.5 * k_half * C / np.sqrt(C_mix)
        assert abs(molecular_rate / first - 1) < 0.01

# --- Growth rate and local order against numerical roots of the balance
for C0 in (C_FULL, 0.1 * C_FULL, 0.01 * C_FULL):
    for x in (0.1 * NM, 2 * NM, 20 * NM, 200 * NM, 2000 * NM):
        assert abs(rate_formula(x, C0) / rate_root(x, C0) - 1) < 1e-8
        q = interface_fraction(x, C0)
        assert abs(local_order(x, C0) - 1 / (1 + q)) < 1e-5

# --- Thin and thick expansions against the numerical root
L_full = crossover(C_FULL)
rate_zero = k * np.sqrt(C_FULL) / N
u = 0.1
s_num = rate_root(u * L_full, C_FULL) / rate_zero
assert abs(s_num - (1 - u / 2 + u * u / 8)) < 1e-6
u = 30.0
s_num = rate_root(u * L_full, C_FULL) / rate_zero
assert abs(s_num / (1 / u - 1 / u**3) - 1) < 1e-5

# --- Time law against quadrature of dx/rate, with an initial film
xa, xb = 10 * NM, 150 * NM
for C0 in (C_FULL, 0.01 * C_FULL):
    t_num = quad(lambda z: NM / rate_root(z * NM, C0), xa / NM, xb / NM,
                 epsrel=1e-9)[0]
    assert abs(thickness(t_num, C0, xa) / xb - 1) < 1e-7

# --- Long-time form: parabola with a logarithmic drift
u = 100.0
tau_num = quad(lambda v: rate_zero / rate_root(v * L_full, C_FULL), 0, u,
               epsrel=1e-10)[0]
assert abs(u * u - (2 * tau_num - 1 - np.log(2 * tau_num))) < 0.01


# --- First-order reaction with the same initial rate and parabolic limit
def rate_first(x, C0):
    k_first = k / np.sqrt(C_FULL)
    return C0 / (x / D + 1 / k_first) / N


best = minimize_scalar(
    lambda v: -rate_root(v * L_full, C_FULL) / rate_first(v * L_full, C_FULL),
    bounds=(0.1, 10), method="bounded", options={"xatol": 1e-7})
assert abs(-best.fun - 1.25) < 1e-7 and abs(best.x - 1.5) < 1e-3

# --- Gas-side resistance: solve the three fluxes in series numerically
h_test = D / (50 * NM)


def series_residual(q, x):
    flux = k * np.sqrt(q * C_FULL)
    surface = q + flux * x / (D * C_FULL)
    return h_test * (1 - surface) - flux / C_FULL


for x in (2 * NM, 80 * NM):
    q = brentq(series_residual, 0, 1, args=(x,), xtol=1e-15)
    expected = rate_formula(x + D / h_test, C_FULL)
    assert abs(k * np.sqrt(q * C_FULL) / N / expected - 1) < 1e-8


# --- Moving boundary with stored oxidant, no quasi-steady assumption
def moving_boundary(eps, u_start, tau_end, n=40):
    """Scaled thickness at tau_end; eps = C0/N."""
    xi = np.linspace(0, 1, n + 1)
    dx = 1 / n
    s0 = np.sqrt(1 + u_start**2 / 4) - u_start / 2
    profile = 1 - (1 - s0**2) * xi

    def rhs(tau, state):
        c, X = np.append(1.0, state[:-1]), state[-1]
        speed = np.sqrt(max(c[-1], 0.0))
        slope = -X * speed * (1 + eps * c[-1])
        ext = np.append(c, c[-2] + 2 * dx * slope)
        second = (ext[2:] - 2 * ext[1:-1] + ext[:-2]) / dx**2
        first = (ext[2:] - ext[:-2]) / (2 * dx)
        dc = second / (eps * X * X) + xi[1:] * speed / X * first
        return np.append(dc, speed)

    run = solve_ivp(rhs, (0, tau_end), np.append(profile[1:], u_start),
                    method="BDF", rtol=1e-8, atol=1e-10)
    assert run.success
    return run.y[-1, -1]


u_start, tau_end = 0.2, 3.0
u_quasi = scaled_thickness(tau_end + scaled_time(u_start))
shift = [moving_boundary(e, u_start, tau_end) / u_quasi - 1
         for e in (0.01, 0.005)]
assert abs(shift[0] / shift[1] - 2) < 0.1      # error is linear in C0/N
assert abs(shift[1]) < 0.005
storage_coefficient = shift[1] / 0.005

# --- Worked example
print(f"Temperature: {T:.0f} K")
print(f"D: {D:.1e} cm2/s")
print(f"k: {k:.1e} cm^-1/2 s^-1")
print(f"N: {N:.1e} cm^-3")
print(f"C0 at {P_FULL:.0f} Torr: {C_FULL:.1e} cm^-3")
print(f"Parabolic constant 2*D*C0/N: "
      f"{2 * D * C_FULL / N * HOUR / NM**2:.0f} nm2/h")
print("Pressure series: L; zero-thickness rate; rate, order at 2 nm")
for p in (760.0, 76.0, 7.6):
    C0 = C_FULL * p / P_FULL
    print(f" {p:5.1f} Torr: {crossover(C0) / NM:.2f} nm; "
          f"{k * np.sqrt(C0) / N * NM_PER_H:.2f} nm/h; "
          f"{rate_formula(2 * NM, C0) * NM_PER_H:.2f} nm/h, "
          f"{local_order(2 * NM, C0):.3f}")
print("Same series at 20 nm: rate, order")
for p in (760.0, 76.0, 7.6):
    C0 = C_FULL * p / P_FULL
    print(f" {p:5.1f} Torr: {rate_formula(20 * NM, C0) * NM_PER_H:.2f} nm/h, "
          f"{local_order(20 * NM, C0):.3f}")
print("Thickness series at 760 Torr: u; s; Ci/C0; rate; order")
for x_nm in (2, 20, 200, 2000):
    x = x_nm * NM
    q = interface_fraction(x, C_FULL)
    print(f" {x_nm:4d} nm: {x / L_full:.4f}; {np.sqrt(q):.4f}; {q:.4f}; "
          f"{rate_formula(x, C_FULL) * NM_PER_H:.3f} nm/h; "
          f"{local_order(x, C_FULL):.3f}")
print("Growth from zero at 760 Torr: tau; half order; first order")
for hours in (1, 10):
    tau = rate_zero * hours * HOUR / L_full
    x_first = L_full * (np.sqrt(1 + 2 * tau) - 1)
    print(f" {hours:2d} h: {tau:.4f}; "
          f"{thickness(hours * HOUR, C_FULL) / NM:.2f} nm; "
          f"{x_first / NM:.2f} nm")
print(f"First-order zero-thickness rate at 76 Torr: "
      f"{rate_first(0.0, 0.1 * C_FULL) * NM_PER_H:.2f} nm/h")
print(f"Largest rate ratio half/first order: {-best.fun:.4f} "
      f"at {best.x * L_full / NM:.1f} nm")

# --- Size of neglected effects
print("Neglected effects")
print(f" C0/N: {C_FULL / N:.2e}")
print(f" Moving-boundary thickness shift at C0/N=0.005: "
      f"{100 * shift[1]:.4f} %")
print(f" Same shift scaled to the example: "
      f"{100 * storage_coefficient * C_FULL / N:.1e} %")
h_gas = 1.0                                    # cm/s, rough
gas_density = const.atm / (const.k * T) * 1e-6  # cm^-3
h_oxide = h_gas * gas_density / C_FULL
loss = 1 - rate_formula(D / h_oxide, C_FULL) / rate_zero
print(f" Gas transfer, rough: {h_gas:.1f} cm/s; "
      f"as oxide-side h: {h_oxide:.0f} cm/s")
print(f" Zero-thickness rate loss from gas transfer: {100 * loss:.1e} %")
C_m = 1e-4 * C_FULL
print(f" Assumed Cm: {C_m:.1e} cm^-3; rate loss at 2 nm:")
for p in (760.0, 7.6):
    C0 = C_FULL * p / P_FULL
    loss = 1 - rate_root(2 * NM, C0, C_m) / rate_root(2 * NM, C0)
    print(f"  {p:5.1f} Torr: {100 * loss:.2f} %")
E_act = 2.0                                    # eV, rough
gain = np.exp(E_act * const.e / const.k * (1 / T - 1 / (T + 10))) - 1
print(f" k change for +10 K at rough {E_act:.1f} eV: {100 * gain:.1f} %")

extra_rate, extra_decay = 150.0 / NM_PER_H, 7 * NM   # rough
print(f" Extra initial growth, rough: {extra_rate * NM_PER_H:.0f} nm/h, "
      f"decay {extra_decay / NM:.0f} nm")
run = solve_ivp(
    lambda t, z: [(rate_formula(z[0] * NM, C_FULL)
                   + extra_rate * np.exp(-z[0] * NM / extra_decay))
                  * NM_PER_H],
    (0, 1), [0.0], rtol=1e-9, atol=1e-9)
print(f" Thickness after 1 h with it: {run.y[0, -1]:.2f} nm")
for power in (0, 1):
    def total_rate(x, C0):
        extra = extra_rate * np.exp(-x / extra_decay)
        return rate_root(x, C0) + extra * (C0 / C_FULL)**power
    print(f" Order at 2 nm, 760 Torr, if extra goes as p^{power}: "
          f"{local_order(2 * NM, C_FULL, total_rate):.3f}")

print("PASS")
```

Running it gives:

```
Temperature: 1273 K
D: 7.0e-09 cm2/s
k: 2.0e+05 cm^-1/2 s^-1
N: 2.2e+22 cm^-3
C0 at 760 Torr: 5.0e+16 cm^-3
Parabolic constant 2*D*C0/N: 11455 nm2/h
Pressure series: L; zero-thickness rate; rate, order at 2 nm
 760.0 Torr: 78.26 nm; 73.18 nm/h; 72.25 nm/h, 0.506
  76.0 Torr: 24.75 nm; 23.14 nm/h; 22.23 nm/h, 0.520
   7.6 Torr: 7.83 nm; 7.32 nm/h; 6.44 nm/h, 0.563
Same series at 20 nm: rate, order
 760.0 Torr: 64.42 nm/h, 0.563
  76.0 Torr: 15.61 nm/h, 0.687
   7.6 Torr: 2.52 nm/h, 0.894
Thickness series at 760 Torr: u; s; Ci/C0; rate; order
    2 nm: 0.0256; 0.9873; 0.9748; 72.251 nm/h; 0.506
   20 nm: 0.2556; 0.8804; 0.7750; 64.425 nm/h; 0.563
  200 nm: 2.5555; 0.3448; 0.1189; 25.232 nm/h; 0.894
 2000 nm: 25.5551; 0.0391; 0.0015; 2.859 nm/h; 0.998
Growth from zero at 760 Torr: tau; half order; first order
  1 h: 0.9351; 60.17 nm; 54.33 nm
 10 h: 9.3506; 302.45 nm; 269.11 nm
First-order zero-thickness rate at 76 Torr: 7.32 nm/h
Largest rate ratio half/first order: 1.2500 at 117.4 nm
Neglected effects
 C0/N: 2.27e-06
 Moving-boundary thickness shift at C0/N=0.005: -0.0683 %
 Same shift scaled to the example: -3.1e-05 %
 Gas transfer, rough: 1.0 cm/s; as oxide-side h: 115 cm/s
 Zero-thickness rate loss from gas transfer: 3.9e-04 %
 Assumed Cm: 5.0e+12 cm^-3; rate loss at 2 nm:
  760.0 Torr: 0.99 %
    7.6 Torr: 9.37 %
 k change for +10 K at rough 2.0 eV: 15.3 %
 Extra initial growth, rough: 150 nm/h, decay 7 nm
 Thickness after 1 h with it: 66.04 nm
 Order at 2 nm, 760 Torr, if extra goes as p^0: 0.198
 Order at 2 nm, 760 Torr, if extra goes as p^1: 0.807
PASS
```
